# Band splitting of an equiatomic alloy in the coherent-potential approximation: test program

```python
# Result under test: the coherent-potential approximation (CPA) for an equiatomic
# alloy with a semicircular host band splits the band when contrast > width/2.
# width: full host bandwidth; w: its half; s = w^2/4: second moment of the host.
# contrast: difference of the two site energies, which are +d and -d (d = contrast/2).
# G: averaged site Green function; Sigma: self-energy; densities are per site and spin.
# All energies are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

width = 10.0
w = width / 2
s = w**2 / 4
contrasts = [1.0, 4.0, 5.0, 6.0, 8.0]


def host_green(zeta):
    return 2 / (zeta + np.sqrt(zeta - w) * np.sqrt(zeta + w))


def flat_green(zeta):
    return np.log((zeta + w) / (zeta - w)) / (2 * w)


def cpa_iterate(z, d, green, steps=4000):
    """Solve the CPA from its definition: the mean site Green function equals G."""
    sigma = 0j
    for _ in range(steps):
        cavity = 1 / green(z - sigma) + sigma
        mean = 0.5 / (cavity - d) + 0.5 / (cavity + d)
        sigma = cavity - 1 / mean
    return green(z - sigma), sigma


def coefficients(z, d):
    return [s**2, -2 * s * z, z**2 - d**2 + s, -z]


def cubic_green(z, d):
    roots = np.roots(coefficients(z, d))
    return roots[np.argmin(roots.imag)]


def density(energy, d):
    return max(0.0, -cubic_green(energy, d).imag / np.pi)


def discriminant(energy, d):
    a, b, c, e = coefficients(energy, d)
    return (b*b*c*c - 4*a*c**3 - 4*b**3*e - 27*a*a*e*e + 18*a*b*c*e)


def edges(d):
    r = np.sqrt(s**2 + 8 * s * d**2)
    outer = np.sqrt((2*d**2 + s + r) / 2) * (r + 3*s) / (r + s)
    inner = 0.0
    if d**2 > s:
        inner = np.sqrt((2*d**2 + s - r) / 2) * (r - 3*s) / (r - s)
    return inner, outer


# Host Green function against direct quadrature of the semicircle.
for z in (0.7 + 0.8j, -4.0 + 0.5j, 7.0 + 0.3j):
    def integrand(t):
        return 2 / np.pi * np.cos(t)**2 / (z - w * np.sin(t))
    re = quad(lambda t: integrand(t).real, -np.pi/2, np.pi/2, limit=200)[0]
    im = quad(lambda t: integrand(t).imag, -np.pi/2, np.pi/2, limit=200)[0]
    assert abs(re + 1j * im - host_green(z)) < 1e-7

# Iterated CPA against the cubic, and uniqueness of the physical root.
for contrast in contrasts:
    for energy in (-5.0, -1.3, 0.4, 3.0):
        z = energy + 0.2j
        assert abs(cpa_iterate(z, contrast/2, host_green)[0]
                   - cubic_green(z, contrast/2)) < 1e-7
rng = np.random.default_rng(7)
for _ in range(1000):
    z = rng.uniform(-12, 12) + 1j * rng.uniform(0.05, 5)
    roots = np.roots(coefficients(z, rng.uniform(0.2, 6)))
    assert np.sum(roots.imag < 0) == 1

# Edges against zeros of the discriminant; weight and second moment by integration.
for contrast in contrasts:
    d = contrast / 2
    inner, outer = edges(d)
    found = brentq(discriminant, d, d + w + 1, args=(d,), xtol=1e-12)
    assert abs(found - outer) < 1e-6
    if d**2 > s:
        found = brentq(discriminant, 0, d, args=(d,), xtol=1e-12)
        assert abs(found - inner) < 1e-6
        assert density(0.5 * inner, d) < 1e-7
    else:
        assert all(density(e, d) > 1e-3 for e in np.linspace(0.01, 0.99*outer, 60))
    theta = (np.arange(800) + 0.5) * np.pi / 800
    energy = (inner + outer)/2 - (outer - inner)/2 * np.cos(theta)
    measure = (outer - inner)/2 * np.sin(theta) * np.pi / 800
    rho = np.array([density(e, d) for e in energy])
    assert abs(np.sum(rho * measure) - 0.5) < 2e-3
    assert abs(2*np.sum(rho * energy**2 * measure) - s - d**2) < 2e-2

# Band-centre formulas against the iterated CPA.
for contrast in (1.0, 4.0):
    d = contrast / 2
    green, sigma = cpa_iterate(1e-7j, d, host_green)
    assert abs(-green.imag/np.pi - np.sqrt(s - d*d)/(np.pi*s)) < 1e-6
    assert abs(sigma + 1j * d*d/np.sqrt(s - d*d)) < 1e-5
for contrast in (6.0, 8.0):
    d = contrast / 2
    z = 1e-3j
    sigma = cpa_iterate(z, d, host_green)[1]
    assert abs(z * sigma / (d*d - s) - 1) < 1e-3

# Laws at and just above the threshold.
small = 1e-6
law = np.sqrt(3)/(2*np.pi) * (small/s**2)**(1/3)
assert abs(density(small, np.sqrt(s))/law - 1) < 2e-3
excess = 1e-4 * s
gap_law = 4 * excess**1.5 / (3*np.sqrt(3)*s)
assert abs(2*edges(np.sqrt(s + excess))[0]/gap_law - 1) < 1e-3

# A flat host must split at twice the root of its own second moment.
flat_moment = quad(lambda e: e*e/(2*w), -w, w)[0]
flat_threshold = 2*np.sqrt(flat_moment)
below = cpa_iterate(1e-3j, 0.45*flat_threshold, flat_green)[0]
above = cpa_iterate(1e-3j, 0.55*flat_threshold, flat_green)[0]
residue = (0.55*flat_threshold)**2 - flat_moment
assert -below.imag/np.pi > 0.01
assert abs(-above.imag/(1e-3/residue) - 1) < 0.01

# Random symmetric hopping matrix: finite-size diagonalization of the alloy.
size = 1200
noise = rng.normal(size=(size, size))
hopping = (noise + noise.T) * np.sqrt(s/(2*size))
signs = np.r_[np.ones(size//2), -np.ones(size//2)]
matrix_gap, matrix_fraction, cpa_fraction = {}, {}, {}
window = 2.0
grid = np.linspace(-window, window, 2001)
for contrast in contrasts:
    d = contrast / 2
    levels = np.linalg.eigvalsh(hopping + np.diag(d*signs))
    matrix_gap[contrast] = levels[size//2] - levels[size//2 - 1]
    matrix_fraction[contrast] = np.mean(np.abs(levels) < window)
    cpa_fraction[contrast] = trapezoid([density(e, d) for e in grid], grid)
    assert abs(matrix_fraction[contrast] - cpa_fraction[contrast]) < 0.01
    # Edge levels fluctuate on a scale size**(-2/3) times a few eV.
    assert abs(matrix_gap[contrast] - 2*edges(d)[0]) < 0.2

# Neglected effect: hopping that depends on the occupants (AA stronger, BB weaker).
hop_change = 0.10
factor = 1 + hop_change * (signs[:, None] + signs[None, :]) / 2
levels = np.linalg.eigvalsh(hopping*factor + np.diag(4.0*signs))
hop_gap = levels[size//2] - levels[size//2 - 1]
hop_middle = (levels[size//2] + levels[size//2 - 1]) / 2

# Neglected effect: band shape and clusters on a periodic simple-cubic lattice.
side = 10
ring = np.roll(np.eye(side), 1, axis=0)
ring = ring + ring.T
one = np.eye(side)
cubic = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
         + np.kron(np.kron(one, one), ring))
lattice_fraction = {}
for label, hop in (("equal second moment", np.sqrt(s/6)), ("equal bandwidth", w/6)):
    counts = []
    for _ in range(3):
        sites = rng.permutation(np.r_[np.ones(500), -np.ones(500)])
        levels = np.linalg.eigvalsh(hop*cubic + np.diag(4.0*sites))
        counts.append(np.mean(np.abs(levels) < edges(4.0)[0]))
    lattice_fraction[label] = np.mean(counts)

# Channel regime: band centre, then one thermal energy above the lower band edge.
hbar_ev = const.hbar / const.e
temperature = 300.0
thermal = const.k * temperature / const.e
d = contrasts[0] / 2
centre_width = 2*d*d/np.sqrt(s - d*d)
golden_width = 4*d*d/w
z = -edges(d)[1] + thermal + 1e-10j
green = cubic_green(z, d)
edge_width = -2*(z - s*green - 1/green).imag
mass_ratio, volume_nm3 = 0.3, 0.02
host_edge_density = 2/(np.pi*w*w)*np.sqrt(w*w - (w - thermal)**2)
parabolic_density = (volume_nm3*1e-27/(4*np.pi**2)
                     * (2*mass_ratio*const.m_e/const.hbar**2)**1.5
                     * np.sqrt(thermal*const.e) * const.e)
parabolic_width = 2*np.pi*d*d*parabolic_density
field = 1.0
spacing_nm = volume_nm3**(1/3)
field_drop = field*1e8*spacing_nm*1e-9

print(f"Host full bandwidth W: {width:.2f} eV; half-width w: {w:.2f} eV")
print(f"Host second moment s: {s:.4f} eV^2")
print(f"Splitting threshold, semicircular host: {2*np.sqrt(s):.3f} eV")
print(f"Splitting threshold, flat host of same W: {flat_threshold:.3f} eV")
print(f"Splitting threshold, cubic host of same W: {2*w/np.sqrt(6):.3f} eV")
for contrast in contrasts:
    inner, outer = edges(contrast/2)
    print(f"Contrast {contrast:.1f} eV: centre density "
          f"{density(0.0, contrast/2):.5f} /eV, outer edge {outer:.4f} eV")
    print(f"  CPA gap {2*inner:.4f} eV; matrix level gap {matrix_gap[contrast]:.4f} eV")
    print(f"  fraction of states within {window:.1f} eV of centre: CPA "
          f"{cpa_fraction[contrast]:.4f}, matrix {matrix_fraction[contrast]:.4f}")
print(f"Random matrix size: {size} sites")
print("Channel regime, contrast 1 eV:")
print(f"  contrast divided by threshold: {contrasts[0]/(2*np.sqrt(s)):.3f}")
print(f"  band-centre broadening, CPA: {centre_width:.4f} eV")
print(f"  band-centre broadening, golden rule: {golden_width:.4f} eV")
print(f"  band-centre lifetime, CPA: {hbar_ev/centre_width*1e15:.3f} fs")
print(f"  thermal energy at {temperature:.0f} K: {thermal:.5f} eV")
print(f"  CPA broadening one thermal energy above edge: {edge_width:.5f} eV")
print(f"  semicircle density there (host): {host_edge_density:.5f} /eV")
print(f"  rough mass {mass_ratio:.1f} m_e, atomic volume {volume_nm3:.3f} nm^3")
print(f"  parabolic density there: {parabolic_density:.5f} /eV")
print(f"  semicircle/parabolic density ratio: "
      f"{host_edge_density/parabolic_density:.2f}")
print(f"  golden-rule broadening, parabolic edge: {parabolic_width:.5f} eV")
print(f"  golden-rule lifetime, parabolic edge: "
      f"{hbar_ev/parabolic_width*1e15:.1f} fs")
print(f"  site spacing {spacing_nm:.3f} nm; drop per site at {field:.0f} MV/cm: "
      f"{field_drop:.4f} eV")
print("Neglected effects at contrast 8 eV:")
print(f"  hopping change of AA and BB pairs: +/-{100*hop_change:.0f} percent")
print(f"  matrix gap with this change: {hop_gap:.4f} eV; "
      f"gap middle: {hop_middle:.4f} eV")
for label, fraction in lattice_fraction.items():
    print(f"  cubic-lattice states in CPA gap, {label}: {100*fraction:.2f} percent")
print(f"  cubic lattice: {side**3} sites, 3 samples for each hopping")
print(f"  thermal energy divided by CPA gap: {thermal/(2*edges(4.0)[0]):.4f}")
print("PASS")
```

Output:

```
Host full bandwidth W: 10.00 eV; half-width w: 5.00 eV
Host second moment s: 6.2500 eV^2
Splitting threshold, semicircular host: 5.000 eV
Splitting threshold, flat host of same W: 5.774 eV
Splitting threshold, cubic host of same W: 4.082 eV
Contrast 1.0 eV: centre density 0.12475 /eV, outer edge 5.0955 eV
  CPA gap 0.0000 eV; matrix level gap 0.0093 eV
  fraction of states within 2.0 eV of centre: CPA 0.4860, matrix 0.4842
Contrast 4.0 eV: centre density 0.07639 /eV, outer edge 6.0734 eV
  CPA gap 0.0000 eV; matrix level gap 0.0002 eV
  fraction of states within 2.0 eV of centre: CPA 0.3569, matrix 0.3583
Contrast 5.0 eV: centre density 0.00000 /eV, outer edge 6.4952 eV
  CPA gap 0.0000 eV; matrix level gap 0.0169 eV
  fraction of states within 2.0 eV of centre: CPA 0.2923, matrix 0.2925
Contrast 6.0 eV: centre density 0.00000 /eV, outer edge 6.9366 eV
  CPA gap 0.4383 eV; matrix level gap 0.4443 eV
  fraction of states within 2.0 eV of centre: CPA 0.2248, matrix 0.2242
Contrast 8.0 eV: centre density 0.00000 /eV, outer edge 7.8550 eV
  CPA gap 1.9379 eV; matrix level gap 1.9329 eV
  fraction of states within 2.0 eV of centre: CPA 0.0963, matrix 0.0975
Random matrix size: 1200 sites
Channel regime, contrast 1 eV:
  contrast divided by threshold: 0.200
  band-centre broadening, CPA: 0.2041 eV
  band-centre broadening, golden rule: 0.2000 eV
  band-centre lifetime, CPA: 3.225 fs
  thermal energy at 300 K: 0.02585 eV
  CPA broadening one thermal energy above edge: 0.01780 eV
  semicircle density there (host): 0.01293 /eV
  rough mass 0.3 m_e, atomic volume 0.020 nm^3
  parabolic density there: 0.00180 /eV
  semicircle/parabolic density ratio: 7.18
  golden-rule broadening, parabolic edge: 0.00283 eV
  golden-rule lifetime, parabolic edge: 232.8 fs
  site spacing 0.271 nm; drop per site at 1 MV/cm: 0.0271 eV
Neglected effects at contrast 8 eV:
  hopping change of AA and BB pairs: +/-10 percent
  matrix gap with this change: 1.9376 eV; gap middle: -0.3077 eV
  cubic-lattice states in CPA gap, equal second moment: 0.97 percent
  cubic-lattice states in CPA gap, equal bandwidth: 0.13 percent
  cubic lattice: 1000 sites, 3 samples for each hopping
  thermal energy divided by CPA gap: 0.0133
PASS
```
